**Contact relations for zero-range and Coulomb pairs**

For a pair wavefunction $A(1/r-1/a)$ at short range, the program tests $n(k)\to C/k^4$ and $dE/d(-1/a)=\hbar^2C/(4\pi m)$. Here $a$ is the scattering length, $n(k)$ the momentum distribution of one spin, and $C=(4\pi)^2\int|A|^2$ the contact. For two atoms in a harmonic trap at $1/a=-1,0,1$ (oscillator units), it asserts that the short-distance amplitude, the momentum tail and finite differences of the energy give the same $C$ within stated tolerances; the values are 3.513, 10.027 and 26.980. It also asserts the closed energy condition, the pair structure factor and the odd $k^{-5}$ term of a moving pair. A square well of shrinking range approaches the zero-range slope linearly, and its $k^{-4}$ tail fails beyond the inverse range. An atom bound to two fixed centres tests the sum over partners; there only the average of $k^4n(k)$ over directions tends to $C$, since the interference between the centres persists in a given direction. With Coulomb repulsion in the same trap, the program asserts the cusp, the $k^{-8}$ momentum tail, the $k^{-4}$ structure-factor tail and $dE/d\lambda=\langle1/r\rangle$, where $\lambda$ is the strength of the repulsion $\lambda/r$.

## Numerical verification

```python
# Result under test: for zero-range interactions of scattering length a,
#   n(k) -> C/k^4   and   dE/d(-1/a) = hbar^2 C/(4 pi m),
# where C = (4 pi)^2 * integral |A|^2 and psi = A (1/r - 1/a) at short range.
# Coulomb counterpart (repulsion lam/r): psi = psi0 (1 + lam r/2),
#   n(k) -> (4 pi lam psi0)^2/k^8.
# Units hbar = m = omega = 1: length a_ho, energy hbar*omega.
# Two particles in a trap; relative motion psi = u(r)/r with
#   -u'' + (r^2/4 + lam/r) u = eps u; centre of mass in its ground state.
import numpy as np
import mpmath as mp
from numpy.polynomial import Chebyshev
from scipy.optimize import brentq
from scipy.special import gamma, rgamma

PI = np.pi
BOX = 12.0
ORDER = 56
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(20)


def panels(lo, hi, count):
    """Composite Gauss-Legendre nodes and weights."""
    edges = np.linspace(lo, hi, count + 1)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    nodes = (mid[:, None] + half[:, None] * GAUSS_X).ravel()
    return nodes, (half[:, None] * GAUSS_W).ravel()


def collocation_grid():
    j = np.arange(ORDER + 1)
    x = np.cos(PI * j / ORDER)
    c = np.ones(ORDER + 1)
    c[[0, -1]] = 2
    c *= (-1.0) ** j
    diff = x[:, None] - x[None, :] + np.eye(ORDER + 1)
    d = np.outer(c, 1 / c) / diff
    d -= np.diag(d.sum(axis=1))
    return BOX * (1 + x) / 2, d * 2 / BOX


GRID, D1 = collocation_grid()
D2 = D1 @ D1
R, WR = panels(0, BOX, 40)


def solve(inv_a=None, lam=0.0):
    """Lowest relative state; inv_a=None means a regular psi (u(0)=0)."""
    inner = slice(1, ORDER)
    edge = np.zeros(ORDER - 1)
    if inv_a is not None:
        edge = -D1[-1, inner] / (D1[-1, -1] + inv_a)
    ham = -(D2[inner, inner] + np.outer(D2[inner, -1], edge))
    r = GRID[inner]
    ham += np.diag(r**2 / 4 + lam / r)
    values, vectors = np.linalg.eig(ham)
    low = np.argmin(values.real)
    v = vectors[:, low].real
    full = np.concatenate(([0.0], v, [edge @ v]))
    u = Chebyshev.fit(GRID, full, ORDER, domain=[0, BOX])
    norm = np.sqrt(4 * PI * np.sum(WR * u(R) ** 2))
    return values[low].real, u * (np.sign(v.sum()) / norm)


def derivative(f, x, h=0.02):
    return (8 * (f(x + h) - f(x - h)) - f(x + 2*h) + f(x - 2*h)) / (12*h)


def momentum_density(u_values, k):
    """One-particle n(k), with centre-of-mass motion folded in."""
    q, wq = panels(max(0.0, k - 4), k + 4, 6)
    amp = 4 * PI / q * (np.sin(np.outer(q, R)) @ (WR * u_values))
    kernel = np.exp(-2 * (k - q)**2) - np.exp(-2 * (k + q)**2)
    pref = 8 * (2 * PI) ** -1.5 * 2 * PI
    return pref * np.sum(wq * q**2 * amp**2 * kernel / (4 * k * q))


def pair_structure(u_values, q):
    return 4 * PI * np.sum(WR * u_values**2 * np.sin(q * R) / (q * R))


def extrapolate(f, k):
    """Remove the leading 1/k^2 correction."""
    return (4 * f(2 * k) - f(k)) / 3


def close(x, y, tol):
    assert abs(x - y) <= tol * abs(y), (x, y, tol)


print("Units: length a_ho, energy hbar*omega")
contacts = {}
for inv_a in (-1.0, 0.0, 1.0):
    eps, u = solve(inv_a)
    nu = eps - 0.5
    closed = np.sqrt(2) * gamma((1 - nu) / 2) * rgamma(-nu / 2)
    assert abs(closed - inv_a) < 1e-6, (closed, inv_a)
    uv = u(R)
    c_short = (4 * PI * u(0.0)) ** 2
    c_tail = extrapolate(lambda k: k**4 * momentum_density(uv, k), 16.0)
    slope = derivative(lambda b: solve(-b)[0], -inv_a)
    close(c_tail, c_short, 5e-4)
    close(4 * PI * slope, c_short, 1e-5)
    q = 32.0
    s_pair = pair_structure(uv, q)
    s_law = c_short / 8 * (1 / q - 4 * inv_a / (PI * q**2))
    close(s_pair, s_law, 1e-3)
    contacts[inv_a] = (eps, c_short, slope, uv)
    print(f"1/a = {inv_a:.0f} a_ho^-1:")
    print(f"  total energy E = {eps + 1.5:.6f} hbar*omega")
    print(f"  amplitude A = u(0) = {u(0.0):.6f} a_ho^-1/2")
    print(f"  C from amplitude = {c_short:.5f} a_ho^-1")
    print(f"  C from n(k) tail = {c_tail:.5f} a_ho^-1")
    print(f"  dE/d(-1/a) = {slope:.6f} hbar*omega*a_ho")
    print(f"  C from dE/d(-1/a) = {4*PI*slope:.5f} a_ho^-1")
    print(f"  pair S(32/a_ho) = {s_pair:.6f}, law {s_law:.6f}")

eps, contact, slope, uv = contacts[-1.0]
print("Further tests at 1/a = -1 a_ho^-1:")
for k in (4.0, 8.0, 16.0, 32.0):
    scaled = k**4 * momentum_density(uv, k)
    print(f"  k = {k:.0f} a_ho^-1: k^4 n = {scaled:.5f} a_ho^-1")
cut = 20.0
kn, kw = panels(0, cut, 10)
dens = np.array([momentum_density(uv, k) for k in kn])
inside = np.sum(kw * kn**2 * dens) / (2 * PI**2)
outside = contact / (2 * PI**2 * cut)
close(inside + outside, 1.0, 3e-4)
print(f"  atoms with k < 20: {inside:.5f}, tail: {outside:.5f}")

# A moving pair: each atom is boosted by half the total wavevector.
pair_p, k = 0.5, 32.0
odd = (momentum_density(uv, k - pair_p / 2)
       - momentum_density(uv, k + pair_p / 2)) / 2
odd_ratio = odd * k**5 / (2 * contact * pair_p)
close(odd_ratio, 1.0, 0.02)
print(f"  odd k^-5 term / law (P=0.5, k=32): {odd_ratio:.4f}")


# Real potential: attractive square well of radius r0 in the same trap.
def well_depth(inv_a, r0):
    def condition(x):
        return (inv_a * r0 * (x * np.cos(x) - np.sin(x))
                - x * np.cos(x))
    return (brentq(condition, 1.0, 2.2, xtol=1e-14) / r0) ** 2


def inside_u(r, energy, depth):
    p = 0.75 - (energy + depth) / 2
    return float(r * mp.exp(-r*r/4) * mp.hyp1f1(p, 1.5, r*r/2))


def well_energy(inv_a, r0):
    depth = well_depth(inv_a, r0)

    def mismatch(e):
        p, z = 0.75 - (e + depth) / 2, r0**2 / 2
        ratio = (p / 1.5 * mp.hyp1f1(p + 1, 2.5, z)
                 / mp.hyp1f1(p, 1.5, z))
        left = 1 / r0 - r0 / 2 + r0 * ratio
        right = r0 / 2 - mp.pcfd(e + 0.5, r0) / mp.pcfd(e - 0.5, r0)
        return float(left - right)
    return brentq(mismatch, eps - 0.2, eps + 0.2, xtol=1e-12), depth


print("Square well of radius r0, 1/a = -1 a_ho^-1:")
deviations = []
for r0 in (0.08, 0.04, 0.02):
    step = 0.01
    well_slope = (well_energy(-1 - step, r0)[0]
                  - well_energy(-1 + step, r0)[0]) / (2 * step)
    deviations.append(well_slope - slope)
    print(f"  r0 = {r0:.2f} a_ho: dE/d(-1/a) = {well_slope:.5f}")
assert 1.6 < deviations[0] / deviations[1] < 2.4, deviations
assert 1.6 < deviations[1] / deviations[2] < 2.4, deviations
assert abs(deviations[2]) < 0.02 * slope

r0 = 0.02
e_well, depth = well_energy(-1.0, r0)
outer = Chebyshev.interpolate(
    lambda r: np.array([float(mp.pcfd(e_well - 0.5, t)) for t in r]),
    60, domain=[r0, BOX])
scale = outer(r0) / inside_u(r0, e_well, depth)
ri, wi = panels(0, r0, 1)
ro, wo = panels(r0, BOX, 250)
r_all, w_all = np.concatenate((ri, ro)), np.concatenate((wi, wo))
u_in = scale * np.array([inside_u(t, e_well, depth) for t in ri])
u_all = np.concatenate((u_in, outer(ro)))
u_all /= np.sqrt(4 * PI * np.sum(w_all * u_all**2))
window = []
for q in (10.0, 200.0):
    amp = 4 * PI / q * np.sum(w_all * u_all * np.sin(q * r_all))
    window.append(q**4 * amp**2 / contact)
    print(f"  r0=0.02, q r0={q*r0:.1f}: q^4|psi(q)|^2/C = {window[-1]:.4f}")
close(window[0], 1.0, 0.05)
assert window[1] < 0.05

# One atom bound by two fixed zero-range centres a distance dist apart:
# the reduced mass is m, so dE/d(-1/a) = hbar^2 C/(8 pi m).
dist = 1.0


def decay(b):
    return brentq(lambda x: x - np.exp(-x * dist) / dist + b, 0.1, 5,
                  xtol=1e-14)


kappa = decay(-1.0)
slope2 = derivative(lambda b: -decay(b)**2 / 2, -1.0)
kk, ww = panels(0, 400, 400)
weight = (8 * kk**2 / (kk**2 + kappa**2)**2
          * 2 * (1 + np.sin(kk * dist) / (kk * dist)))
amp_sq = 1 / (np.sum(ww * weight) + 16 / 400)
c_two = 2 * (4 * PI)**2 * amp_sq
close(8 * PI * slope2, c_two, 1e-5)
xx, wx = panels(-1, 1, 40)
k = 200.0
wave = 4 * PI / (k**2 + kappa**2) * (1 + np.exp(1j * k * dist * xx))
tail_two = k**4 * amp_sq * np.sum(wx * abs(wave)**2) / 2
close(tail_two, 8 * PI * slope2, 0.01)
print("Two fixed centres, a = distance = 1 (length unit a):")
print(f"  C from amplitudes = {c_two:.5f} a^-1")
print(f"  C from dE/d(-1/a) = {8*PI*slope2:.5f} a^-1")
print(f"  k^4 n, angle average, k=200/a: {tail_two:.5f} a^-1")

# Coulomb repulsion in the same trap.
lam = 1.0
eps_c, u_c = solve(None, lam)
uc = u_c(R)
psi0 = u_c.deriv()(0.0)
cusp = u_c.deriv(2)(0.0) / (2 * psi0)
close(cusp, lam / 2, 1e-4)
n_law = (4 * PI * lam * psi0) ** 2
n_tail = extrapolate(lambda k: k**8 * momentum_density(uc, k), 16.0)
close(n_tail, n_law, 3e-3)
s_coul = -8 * PI * lam * psi0**2
s_tail = extrapolate(lambda q: q**4 * pair_structure(uc, q), 16.0)
close(s_tail, s_coul, 3e-3)
slope_c = derivative(lambda x: solve(None, x)[0], lam)
mean_inv = 4 * PI * np.sum(WR * uc**2 / R)
close(slope_c, mean_inv, 1e-5)
rn, wn = panels(0, 0.5, 4)
near = 4 * PI * np.sum(wn * u_c(rn)**2 / rn) / mean_inv
assert near < 0.5
print("Coulomb pair, lam = 1 hbar*omega*a_ho:")
print(f"  total energy = {eps_c + 1.5:.6f} hbar*omega")
print(f"  psi(0)^2 = {psi0**2:.6f} a_ho^-3")
print(f"  cusp psi'(0)/psi(0) = {cusp:.5f} a_ho^-1")
print(f"  k^8 n: tail {n_tail:.5f}, law {n_law:.5f} a_ho^-5")
print(f"  q^4 S: tail {s_tail:.5f}, law {s_coul:.5f} a_ho^-4")
print(f"  dE/dlam = {slope_c:.6f} a_ho^-1")
print(f"  <1/r> = {mean_inv:.6f} a_ho^-1")
print(f"  share of <1/r> from r < 0.5 a_ho: {near:.4f}")
print("verified")
```

Printed output:

```
Units: length a_ho, energy hbar*omega
1/a = -1 a_ho^-1:
  total energy E = 2.487402 hbar*omega
  amplitude A = u(0) = 0.149143 a_ho^-1/2
  C from amplitude = 3.51258 a_ho^-1
  C from n(k) tail = 3.51239 a_ho^-1
  dE/d(-1/a) = 0.279522 hbar*omega*a_ho
  C from dE/d(-1/a) = 3.51258 a_ho^-1
  pair S(32/a_ho) = 0.014268, law 0.014267
1/a = 0 a_ho^-1:
  total energy E = 2.000000 hbar*omega
  amplitude A = u(0) = 0.251979 a_ho^-1/2
  C from amplitude = 10.02651 a_ho^-1
  C from n(k) tail = 10.02619 a_ho^-1
  dE/d(-1/a) = 0.797885 hbar*omega*a_ho
  C from dE/d(-1/a) = 10.02651 a_ho^-1
  pair S(32/a_ho) = 0.039166, law 0.039166
1/a = 1 a_ho^-1:
  total energy E = 0.600714 hbar*omega
  amplitude A = u(0) = 0.413341 a_ho^-1/2
  C from amplitude = 26.97969 a_ho^-1
  C from n(k) tail = 26.97975 a_ho^-1
  dE/d(-1/a) = 2.146976 hbar*omega*a_ho
  C from dE/d(-1/a) = 26.97969 a_ho^-1
  pair S(32/a_ho) = 0.101201, law 0.101196
Further tests at 1/a = -1 a_ho^-1:
  k = 4 a_ho^-1: k^4 n = 4.58966 a_ho^-1
  k = 8 a_ho^-1: k^4 n = 3.71649 a_ho^-1
  k = 16 a_ho^-1: k^4 n = 3.56103 a_ho^-1
  k = 32 a_ho^-1: k^4 n = 3.52455 a_ho^-1
  atoms with k < 20: 0.99108, tail: 0.00890
  odd k^-5 term / law (P=0.5, k=32): 1.0054
Square well of radius r0, 1/a = -1 a_ho^-1:
  r0 = 0.08 a_ho: dE/d(-1/a) = 0.27230
  r0 = 0.04 a_ho: dE/d(-1/a) = 0.27590
  r0 = 0.02 a_ho: dE/d(-1/a) = 0.27771
  r0=0.02, q r0=0.2: q^4|psi(q)|^2/C = 1.0059
  r0=0.02, q r0=4.0: q^4|psi(q)|^2/C = 0.0140
Two fixed centres, a = distance = 1 (length unit a):
  C from amplitudes = 25.13274 a^-1
  C from dE/d(-1/a) = 25.13274 a^-1
  k^4 n, angle average, k=200/a: 25.02095 a^-1
Coulomb pair, lam = 1 hbar*omega*a_ho:
  total energy = 3.730121 hbar*omega
  psi(0)^2 = 0.021011 a_ho^-3
  cusp psi'(0)/psi(0) = 0.50000 a_ho^-1
  k^8 n: tail 3.31615, law 3.31789 a_ho^-5
  q^4 S: tail -0.52796, law -0.52806 a_ho^-4
  dE/dlam = 0.671401 a_ho^-1
  <1/r> = 0.671401 a_ho^-1
  share of <1/r> from r < 0.5 a_ho: 0.0624
verified
```
